**Uehling 2P–2S shift in muonic hydrogen as a spectral integral**

For a point nucleus, Schrödinger wave functions, one electron loop and first order, E(2P) − E(2S) = (α/π) E\* I(β), with I = (4β²/3) ∫₁^∞ dt (1 + 1/(2t²)) √(t²−1)/(1+2βt)⁴, where m_r is the reduced mass, E\* = (Zα)² m_r, a = 1/(Zα m_r) and β = m_e a. The program asserts the sign, factor and spin sum of the static vacuum response against a diagonalized Dirac Hamiltonian on a chain of momenta, the pair kinematics, the Yukawa transform, and the 2S and 2P Yukawa averages (symbolically). It asserts that the renormalized polarization Π(q) from a direct two-dimensional pair integral agrees with the spectral form, that the Feynman-parameter form does too, and that Π → αq²/(15πm_e²) at small q. The final result is asserted by two further roads: a momentum-space integral of the direct Π with exact form factors, and diagonalization of Coulomb plus Uehling potential in a Laguerre basis; the limits I → 1/(30β²) and I → 1/18 are asserted as well. With CODATA constants the output gives β = 0.7373837, I = 0.01745268, shifts of −219.584 meV (2S) and −14.577 meV (2P), and a splitting of 205.007 meV. The rounded β = 0.737 gives 205.117 meV, the contact approximation gives 720.1 meV, and the second-order iteration of the potential adds 0.15 meV.

## Check in Python

```python
# Uehling (one electron loop) 2P-2S shift in muonic hydrogen, first order,
# point nucleus, Schroedinger wave functions, hbar = c = 1.
# Result under test:
#   E(2P)-E(2S) = (alpha/pi) E* I(beta),  E* = (Z alpha)^2 m_r,
#   I = (4 beta^2/3) int_1^inf dt (1+1/(2t^2)) sqrt(t^2-1)/(1+2 beta t)^4
# m_r reduced mass, a = 1/(Z alpha m_r), beta = m_e a, x = r/a, q in 1/a.
# Pi(q): renormalised static vacuum polarisation, handled in units alpha/pi.
import numpy as np
import sympy as sp
from scipy import constants as cst
from scipy.integrate import quad
from scipy.linalg import eigh, block_diag
from scipy.special import eval_genlaguerre, gammaln
from sympy.physics.hydrogen import R_nl

def panels(edges, n):
    z, w = np.polynomial.legendre.leggauss(n)
    lo, hi = edges[:-1, None], edges[1:, None]
    return (0.5*(hi-lo)*z + 0.5*(hi+lo)).ravel(), (0.5*(hi-lo)*w).ravel()

pc = cst.physical_constants
alpha, Z = cst.alpha, 1
m_e = pc['electron mass energy equivalent in MeV'][0]
m_mu = pc['muon mass energy equivalent in MeV'][0]
m_p = pc['proton mass energy equivalent in MeV'][0]
hbarc = cst.hbar*cst.c/cst.e*1e9          # MeV fm
m_r = m_mu*m_p/(m_mu+m_p)
beta = m_e/(Z*alpha*m_r)
Estar = (Z*alpha)**2*m_r*1e9              # meV
pref = alpha/np.pi*Estar                  # meV

# Response of filled negative-energy states: chain of momenta k + j q, mass 1,
# potential eps*(S + S^dagger) with S shifting the momentum by q.
sig = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
flip = np.array([[0, 1], [1, 0]])
def dirac(k):
    return sum(k[i]*np.kron(flip, sig[i]) for i in range(3)) + np.diag([1, 1, -1, -1])
def spin_sum(p1, p2):
    e1, e2 = np.sqrt(1+p1@p1), np.sqrt(1+p2@p2)
    return (e1*e2 + p1@p2 - 1)/(e1*e2), e1+e2
k0, qv = np.array([0.4, -0.7, 0.3]), np.array([0.5, 0.2, 1.1])
ks = [k0 + j*qv for j in range(-3, 4)]
H0 = block_diag(*[dirac(k) for k in ks])
S = np.kron(np.eye(len(ks), k=-1), np.eye(4))
def induced(eps):
    e, U = eigh(H0 + eps*(S+S.T))
    occ = U[:, e < 0]
    return np.trace(occ.conj().T @ S.T @ occ).real
chi_diag = -(induced(1e-4) - induced(-1e-4))/2e-4
chi_form = 0.0
for ka, kb in zip(ks[:-1], ks[1:]):
    M, om = spin_sum(kb, -ka)
    plus, minus = eigh(dirac(kb))[1][:, 2:], eigh(dirac(ka))[1][:, :2]
    assert abs(np.sum(abs(plus.conj().T @ minus)**2) - M) < 1e-12
    chi_form += 2*M/om
assert abs(chi_diag/chi_form - 1) < 1e-6

# Pair kinematics at fixed total energy om and momentum qq (mass 1)
om, qq = 4.3, 1.9
s = om**2 - qq**2
v = np.sqrt(1 - 4/s)
for frac in (-1.05, -1.0, -0.6, 0.2, 1.0, 1.05):
    u = frac*qq*v/2
    e1, e2 = om/2+u, om/2-u
    p1n = np.sqrt(e1**2-1)
    c = (e1**2 + qq**2 - e2**2)/(2*p1n*qq)
    if abs(frac) > 1:
        assert abs(c) > 1
        continue
    if abs(frac) == 1:
        assert abs(abs(c)-1) < 1e-12
    c = min(1.0, max(-1.0, c))
    p1 = p1n*np.array([np.sqrt(1-c*c), 0, c])
    M, tot = spin_sum(p1, np.array([0, 0, qq]) - p1)
    assert abs(tot-om) < 1e-9 and abs(4*e1*e2*M - (2*qq**2 - 8*u**2)) < 1e-9

# Spectral grid t = cosh(theta); wt = w(t) dt
th, dth = panels(np.linspace(0, 18, 73), 12)
t = np.cosh(th)
wt = (1 + 0.5/t**2)*np.tanh(th)**2*dth
def Pi_spectral(q, m):
    return 2/3*np.sum(wt*q*q/(q*q + 4*m*m*t*t))

# Direct pair integral over p and c, with p1 = p + q/2, p2 = -p + q/2
wc, dwc = panels(np.concatenate(([0], np.geomspace(1e-7, 1, 15))), 8)   # 1 - c
def Pi_direct(q, m):
    off = m*2.0**np.arange(-2, 14)
    off = off[off < 2*max(q, m)]
    ed = np.concatenate(([0, q/2], np.geomspace(0.05*m, 1e6*max(q, m), 36), q/2+off, q/2-off))
    p, dp = panels(np.unique(ed[ed >= 0]), 8)
    p = p[:, None]
    def f(k):
        e1 = np.sqrt(m*m + (p+k/2)**2 - p*k*wc)
        e2 = np.sqrt(m*m + (p-k/2)**2 + p*k*wc)
        num = 0.5 - (p*(1-wc))**2/(m*m + p*p + k*k/4 + e1*e2)
        return num/(e1*e2*(e1+e2))
    return 4*dp @ (p*p*(f(0.0)-f(q))) @ dwc
Pi_rows = []
for q in (0.3, 1.0, 5.0, 40.0):
    d, sp_ = Pi_direct(q, beta), Pi_spectral(q, beta)
    fey = 2*quad(lambda y: y*(1-y)*np.log1p(y*(1-y)*q*q/beta**2), 0, 1, epsabs=1e-13, limit=200)[0]
    assert abs(d/sp_-1) < 1e-6 and abs(fey/sp_-1) < 1e-8
    Pi_rows.append((q, d, sp_))
assert abs(Pi_direct(0.02, 1.0)*15/0.02**2 - 1) < 1e-3

# Yukawa transform
for q, lam in ((0.7, 1.5), (3.0, 0.9)):
    ft = 4*np.pi/q*quad(lambda r: np.sin(q*r)*np.exp(-lam*r), 0, 60, limit=400)[0]
    assert abs(ft*(q*q+lam*lam)/(4*np.pi) - 1) < 1e-8

# Yukawa averages and spherical form factors from the exact wave functions
x, kap, qs = sp.symbols('x kappa q', positive=True)
claimed = {0: (1+2*kap**2)/(4*(1+kap)**4), 1: 1/(4*(1+kap)**4)}
form = {}
for l in (0, 1):
    poly = sp.Poly(sp.expand(sp.simplify((x*R_nl(2, l, x, 1))**2*sp.exp(x))), x)
    avg = sum(cf*sp.integrate(x**(n-1)*sp.exp(-(1+kap)*x), (x, 0, sp.oo)) for (n,), cf in poly.terms())
    assert sp.simplify(avg - claimed[l]) == 0
    form[l] = sum(cf*sp.factorial(n-1)*sp.im(sp.expand((1+sp.I*qs)**n))/(qs*(1+qs**2)**n)
                  for (n,), cf in poly.terms())
form_diff = sp.lambdify(qs, sp.factor(form[0]-form[1]), 'numpy')

def I_of(b):
    return 4*b*b/3*np.sum(wt*t*t/(1+2*b*t)**4)
I = I_of(beta)
dE = pref*I
kk = 2*beta*t
E2S = -pref*2/3*np.sum(wt*(1+2*kk**2)/(4*(1+kk)**4))
E2P = -pref*2/3*np.sum(wt/(4*(1+kk)**4))
g = lambda ph: np.sin(ph)**2*np.cos(ph)*(1+0.5*np.cos(ph)**2)/(np.cos(ph)+2*beta)**4
G = quad(g, 0, np.pi/2, epsabs=1e-14)[0]
assert abs(4*beta**2/3*G/I - 1) < 1e-10

# Momentum-space road without the spectral form
qn, dq = panels(np.concatenate(([0], np.geomspace(0.05, 2000, 24))), 8)
I_mom = 2/np.pi*np.sum(dq*form_diff(qn)*np.array([Pi_direct(q, beta) for q in qn]))
assert abs(I_mom/I - 1) < 1e-6

# Diagonalisation of Coulomb + eps * Uehling in a Laguerre basis (units E*, a)
y, dy = panels(np.linspace(0, np.sqrt(500), 201), 10)
r, dr = y*y, 2*y*dy
dU = -(alpha/np.pi)*2/3/r*(np.exp(-2*beta*np.outer(r, t)) @ wt)
def orders(l, N):
    a = 2*l+2
    u, du = [], []
    for k in range(N):
        nrm = np.exp(0.5*(gammaln(k+1)-gammaln(k+a+1)) - r/2)
        L = eval_genlaguerre(k, a, r)
        dL = -eval_genlaguerre(k-1, a+1, r) if k > 0 else 0*r
        u.append(nrm*r**(l+1)*L)
        du.append(nrm*((l+1)*r**l*L + r**(l+1)*(dL - L/2)))
    u, du = np.array(u), np.array(du)
    ov = (u*dr) @ u.T
    H = 0.5*(du*dr) @ du.T + (u*dr*(l*(l+1)/(2*r*r) - 1/r)) @ u.T
    V = (u*dr*dU) @ u.T
    E = lambda e: eigh(H + e*V, ov, eigvals_only=True)[1-l]
    assert abs(E(0) + 0.125) < 1e-10
    return Estar*(E(0.25)-E(-0.25))/0.5, Estar*(E(1)+E(-1)-2*E(0))/2
s1, s2 = orders(0, 50)
q1, q2 = orders(1, 50)
assert abs(s1-E2S) < 2e-4 and abs(q1-E2P) < 2e-4 and abs(q1-s1-dE) < 3e-4
second = q2 - s2
assert abs((orders(1, 35)[1]-orders(0, 35)[1])/second - 1) < 0.02   # basis convergence
assert 0 < second < 1e-2*dE

# Limits, claimed value, effect of rounding beta
psi0sq = float(R_nl(2, 0, 0, 1)**2/(4*sp.pi))
contact = lambda b: 4*np.pi/(15*b*b)*psi0sq
assert abs(I_of(1e4)/contact(1e4) - 1) < 1e-3
assert abs(18*I_of(1e-3) - 1) < 1e-4
assert abs(dE - 205.007) < 1e-3
dE_round = pref*I_of(0.737)
assert abs(dE_round - dE) > 0.01
slope = (np.log(I_of(beta*1.0001)) - np.log(I_of(beta/1.0001)))/(2*np.log(1.0001))
ph = np.linspace(0, np.pi/2, 7)
simpson = (np.pi/12)/3*np.dot([1, 4, 2, 4, 2, 4, 1], g(ph))
assert abs(simpson/G - 1) < 1e-2

print(f"1/alpha = {1/alpha:.6f}")
print(f"alpha/pi = {alpha/np.pi:.7e}")
print(f"m_e = {m_e:.8f} MeV")
print(f"m_mu = {m_mu:.6f} MeV")
print(f"m_p = {m_p:.6f} MeV")
print(f"m_r = {m_r:.6f} MeV")
print(f"Z alpha m_r = {Z*alpha*m_r:.7f} MeV")
print(f"a = {hbarc/(Z*alpha*m_r):.3f} fm")
print(f"1/m_e = {hbarc/m_e:.3f} fm")
print(f"beta = {beta:.7f}, 2 beta = {2*beta:.7f}, 4 beta^2/3 = {4*beta**2/3:.7f}")
print(f"E* = {Estar:.1f} meV")
print(f"(alpha/pi) E* = {pref:.3f} meV")
print(f"chain response (1/mass): diagonalised {chi_diag:.7f}, formula {chi_form:.7f}")
for q, d, sp_ in Pi_rows:
    print(f"q a = {q:4.1f}: Pi/(alpha/pi) direct {d:.7f}, spectral {sp_:.7f}")
for a_ in ph:
    print(f"g({np.degrees(a_):2.0f} deg) = {abs(g(a_)):.6f}")
print(f"int g: Simpson 6 intervals {simpson:.6f}, converged {G:.8f}")
print(f"shift from Simpson value = {pref*4*beta**2/3*simpson:.2f} meV")
print(f"I spectral = {I:.8f}, I momentum space = {I_mom:.8f}")
print(f"shift 2S = {E2S:.4f} meV (diagonalised {s1:.4f} meV)")
print(f"shift 2P = {E2P:.4f} meV (diagonalised {q1:.4f} meV)")
print(f"E(2P)-E(2S) = {dE:.4f} meV = {dE/Estar:.6e} E*")
print(f"E(2P)-E(2S) momentum space = {pref*I_mom:.4f} meV")
print(f"with beta = 0.737: I = {I_of(0.737):.8f}, shift = {dE_round:.3f} meV")
print(f"d ln I / d ln beta = {slope:.4f}")
print(f"contact estimate = {pref*contact(beta):.1f} meV, ratio to result {contact(beta)/I:.2f}")
print(f"30 beta^2 I at beta = 1e4: {30e8*I_of(1e4):.5f}")
print(f"18 I at beta = 1e-3: {18*I_of(1e-3):.5f}")
print(f"share of I from t < 2: {np.sum((wt*t*t/(1+kk)**4)[t < 2])*4*beta**2/3/I:.2f}")
print(f"second-order iteration, 2P-2S = {second:.2f} meV")
print(f"(Z alpha)^2 times result = {(Z*alpha)**2*dE:.3f} meV")
print("verified")
```

It prints:

```
1/alpha = 137.035999
alpha/pi = 2.3228195e-03
m_e = 0.51099895 MeV
m_mu = 105.658376 MeV
m_p = 938.272089 MeV
m_r = 94.964471 MeV
Z alpha m_r = 0.6929892 MeV
a = 284.748 fm
1/m_e = 386.159 fm
beta = 0.7373837, 2 beta = 1.4747674, 4 beta^2/3 = 0.7249796
E* = 5056986.7 meV
(alpha/pi) E* = 11746.467 meV
chain response (1/mass): diagonalised 0.4198427, formula 0.4198427
q a =  0.3: Pi/(alpha/pi) direct 0.0108438, spectral 0.0108438
q a =  1.0: Pi/(alpha/pi) direct 0.1034854, spectral 0.1034854
q a =  5.0: Pi/(alpha/pi) direct 0.7599880, spectral 0.7599880
q a = 40.0: Pi/(alpha/pi) direct 2.1074731, spectral 2.1074731
g( 0 deg) = 0.000000
g(15 deg) = 0.002674
g(30 deg) = 0.009916
g(45 deg) = 0.019501
g(60 deg) = 0.027741
g(75 deg) = 0.027632
g(90 deg) = 0.000000
int g: Simpson 6 intervals 0.023958, converged 0.02407334
shift from Simpson value = 204.03 meV
I spectral = 0.01745268, I momentum space = 0.01745268
shift 2S = -219.5840 meV (diagonalised -219.5840 meV)
shift 2P = -14.5766 meV (diagonalised -14.5766 meV)
E(2P)-E(2S) = 205.0074 meV = 4.053943e-05 E*
E(2P)-E(2S) momentum space = 205.0074 meV
with beta = 0.737: I = 0.01746206, shift = 205.117 meV
d ln I / d ln beta = -1.0315
contact estimate = 720.1 meV, ratio to result 3.51
30 beta^2 I at beta = 1e4: 0.99988
18 I at beta = 1e-3: 0.99998
share of I from t < 2: 0.49
second-order iteration, 2P-2S = 0.15 meV
(Z alpha)^2 times result = 0.011 meV
verified
```
